# Contracted field and energy of a uniformly moving screw dislocation: verification in Python

```python
"""
Moving screw dislocation in an isotropic elastic solid.
Result under test: a screw dislocation (line along z, Burgers vector b) that
moves along x at constant speed v has the displacement
    w = b/(2 pi) * atan2(y, gamma*(x - v t)),  gamma = 1/sqrt(1 - v^2/c^2),
and, between inner and outer cutoff curves of the same shape, the energy
    E = gamma*E0,  E0 = mu b^2/(4 pi) * ln(R/r0).
c = sqrt(mu/rho): shear-wave speed; mu: shear modulus; rho: density;
beta = v/c; r0, R: inner and outer cutoff radii.
The tests use units mu = b = c = 1; the worked example uses SI inside.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import e as e_charge

TWO_PI = 2 * np.pi


def gamma_of(beta):
    return 1 / np.sqrt(1 - beta**2)


def angle_field(x, y, t, beta):
    return np.arctan2(y, gamma_of(beta) * (x - beta * t))


def log_field(x, y, t, beta):
    return 0.5 * np.log((gamma_of(beta) * (x - beta * t))**2 + y**2)


def derivatives(field, x, y, beta):
    """Central differences in x, y, t at t = 0; jumps of 2 pi are removed."""
    h = 1e-5 * np.hypot(x, y)

    def slope(dx, dy, dt):
        d = (field(x + dx, y + dy, dt, beta)
             - field(x - dx, y - dy, -dt, beta))
        return ((d + np.pi) % TWO_PI - np.pi) / (2 * h)
    return slope(h, 0, 0), slope(0, h, 0), slope(0, 0, h)


def field_integrals(beta, ratio, inner="circle", outer="circle"):
    """Elastic energy, kinetic energy, momentum by quadrature of the field."""
    n = 1000
    theta = (np.arange(n) + 0.5) * TWO_PI / n
    g = gamma_of(beta)
    shape = {"circle": np.ones(n),
             "ellipse": 1 / np.sqrt((g * np.cos(theta))**2
                                    + np.sin(theta)**2)}
    low = np.log(shape[inner])
    high = np.log(ratio * shape[outer])
    nodes, weights = np.polynomial.legendre.leggauss(6)
    elastic = kinetic = momentum = 0.0
    for node, weight in zip(nodes, weights):
        r = np.exp(0.5 * (high + low) + 0.5 * (high - low) * node)
        wx, wy, wt = derivatives(angle_field, r * np.cos(theta),
                                 r * np.sin(theta), beta)
        area = weight * 0.5 * (high - low) * r**2 * TWO_PI / n
        elastic += np.sum(area * 0.5 * (wx**2 + wy**2)) / TWO_PI**2
        kinetic += np.sum(area * 0.5 * wt**2) / TWO_PI**2
        momentum += np.sum(-area * wt * wx) / TWO_PI**2
    return elastic, kinetic, momentum


def shape_term(beta):
    """Extra energy / (mu b^2/4pi): contracted inner, circular outer curve."""
    g = gamma_of(beta)
    return g * (np.log(2 / (1 + 1 / g)) - 0.5 * (1 - 1 / g)**2)


# --- the field obeys the wave equation (symbolic) ---
x, y, t = sp.symbols("x y t", real=True)
g, c = sp.symbols("g c", positive=True)
speed = c * sp.sqrt(1 - 1 / g**2)
w = sp.atan(y / (g * (x - speed * t)))
residual = sp.diff(w, t, 2) - c**2 * (sp.diff(w, x, 2) + sp.diff(w, y, 2))
assert sp.simplify(residual) == 0

# --- closure failure and line force on a circle around the line ---
phi = (np.arange(1000) + 0.5) * TWO_PI / 1000
cx, cy = np.cos(phi), np.sin(phi)
for beta in (0.3, 0.8):
    ax, ay, _ = derivatives(angle_field, cx, cy, beta)
    lx, ly, _ = derivatives(log_field, cx, cy, beta)
    closure = np.mean(-ax * cy + ay * cx)
    force_angle = TWO_PI * np.mean((1 - beta**2) * ax * cx + ay * cy)
    force_log = TWO_PI * np.mean((1 - beta**2) * lx * cx + ly * cy)
    assert abs(closure - 1) < 1e-7
    assert abs(force_angle) < 1e-7
    assert abs(force_log - TWO_PI / gamma_of(beta)) < 1e-6


# --- same field from retarded waves sent out by the moving slip front ---
def retarded_potential(X, height, beta, past=1e4):
    """Time integral of the 2D wave Green function along the past path."""
    roots = np.roots([1 - beta**2, -2 * X * beta, -(X**2 + height**2)])
    latest, other = max(roots), min(roots)
    # delay = latest + q^2 removes the square-root singularity
    val, _ = quad(lambda q: 2 / np.sqrt((1 - beta**2)
                                        * (latest - other + q * q)),
                  0, np.sqrt(past - latest), epsabs=1e-12, epsrel=1e-12,
                  limit=300)
    return val / TWO_PI


worst_retarded = 0.0
for beta in (0.6, 0.9):
    for X, height in ((0.7, 0.5), (-0.4, 0.8), (0.1, 1.0)):
        h = 1e-3
        slope = (retarded_potential(X, height + h, beta)
                 - retarded_potential(X, height - h, beta)) / (2 * h)
        from_waves = -beta * slope
        G = gamma_of(beta)
        formula = beta * G * height / (TWO_PI * ((G * X)**2 + height**2))
        worst_retarded = max(worst_retarded, abs(from_waves / formula - 1))
assert worst_retarded < 1e-4

# --- energies, momentum and the role of the cutoff shapes ---
ratio = 50.0
rest = sum(field_integrals(0.0, ratio)[:2])
assert abs(rest / (np.log(ratio) / (4 * np.pi)) - 1) < 1e-7
table = []
for beta in (0.1, 0.5, 0.8, 0.95):
    G = gamma_of(beta)
    for curve in ("circle", "ellipse"):
        V, T, P = field_integrals(beta, ratio, curve, curve)
        assert abs((V + T) / (G * rest) - 1) < 1e-6
        assert abs(V / (0.5 * rest * (G + 1 / G)) - 1) < 1e-6
        assert abs(T / (0.5 * rest * G * beta**2) - 1) < 1e-6
        assert abs(P / (G * beta * rest) - 1) < 1e-6
        assert abs((T - V) / (-rest / G) - 1) < 1e-6
    table.append((beta, (V + T) / rest, V / rest, T / rest))
    Vm, Tm, _ = field_integrals(beta, ratio, "ellipse", "circle")
    extra = (Vm + Tm - V - T) * 4 * np.pi
    assert abs(extra - shape_term(beta)) < 1e-6

# --- work-energy relation dE/dv = v dP/dv from the quadratures ---
up, down = field_integrals(0.601, ratio), field_integrals(0.599, ratio)
dE, dP = up[0] + up[1] - down[0] - down[1], up[2] - down[2]
assert abs(dE / (0.6 * dP) - 1) < 1e-4

# --- worked example: aluminium film, rough typical values (SI) ---
mu, rho, b = 26e9, 2700.0, 0.286e-9
thickness, stress, drag, poisson = 500e-9, 100e6, 2e-5, 0.35
r0, R = b, thickness
c_shear = np.sqrt(mu / rho)
v = stress * b / drag
beta = v / c_shear
G = gamma_of(beta)
log_ratio = np.log(R / r0)
prefactor = mu * b**2 / (4 * np.pi)
E0 = prefactor * log_ratio
V, T, P = (q * mu * b**2 for q in field_integrals(beta, R / r0))
assert abs((V + T) / (G * E0) - 1) < 1e-6
to_eV_nm = 1e-9 / e_charge
mass = E0 / c_shear**2


def full_width(height, beta):
    """Full width at half maximum of |dw/dx| along x, found numerically."""
    def strain(X):
        return -derivatives(angle_field, X, height, beta)[0]
    half = 0.5 * strain(0.0)
    return 2 * brentq(lambda X: strain(X) - half, 1e-6 * height, 5 * height)


width_rest, width_move = full_width(10.0, 0.0), full_width(10.0, beta)
assert abs(width_rest / 20.0 - 1) < 1e-6
assert abs(width_move * G / 20.0 - 1) < 1e-6

# --- cubic anisotropy: line along [1-10], glide plane (111) ---
C11, C12, C44 = 107e9, 61e9, 28e9
stiff = np.diag([(C11 - C12) / 2, C44])       # axes [110] and [001]
normal = np.array([np.sqrt(2 / 3), np.sqrt(1 / 3)])
glide = np.array([np.sqrt(1 / 3), -np.sqrt(2 / 3)])
Sxx, Sxy, Syy = (glide @ stiff @ glide, glide @ stiff @ normal,
                 normal @ stiff @ normal)


def cubic_energy_per_log(velocity):
    """Energy per unit ln(R/r0) and b^2, by quadrature over the angle."""
    inertia = rho * velocity**2
    p = (-Sxy + 1j * np.sqrt(Syy * (Sxx - inertia) - Sxy**2)) / Syy
    z = cx + p * cy
    wx, wy = np.imag(1 / z) / TWO_PI, np.imag(p / z) / TWO_PI
    density = 0.5 * ((Sxx + inertia) * wx**2 + 2 * Sxy * wx * wy
                     + Syy * wy**2)
    return TWO_PI * np.mean(density)


c_cubic = np.sqrt(np.linalg.det(stiff) / (Syy * rho))
for velocity in (v, 0.8 * c_cubic):
    growth = cubic_energy_per_log(velocity) / cubic_energy_per_log(0.0)
    assert abs(growth / gamma_of(velocity / c_cubic) - 1) < 1e-8
growth_cubic = cubic_energy_per_log(v) / cubic_energy_per_log(0.0)
rest_cubic = cubic_energy_per_log(0.0) * b**2 * log_ratio

# --- sizes of other neglected effects ---
large_strain = 0.05
r_nonlinear = b / (TWO_PI * large_strain)
frac_nonlinear = np.log(max(r_nonlinear / r0, 1.0)) / log_ratio
T_room, T_hot = 300.0, 373.0
gamma_hot = gamma_of(beta * T_room / T_hot)
stress_line = E0 / (1 - poisson) / (b * thickness)
gamma_line = gamma_of(beta * (1 - stress_line / stress))
settle = R / (c_shear - v)

print("Field energy over rest energy, by quadrature:")
for row in table:
    print("  v/c=%.2f total=%.4f elastic=%.4f kinetic=%.4f" % row)
print("Retarded-wave check, worst rel. error: %.1e" % worst_retarded)
print("Inputs (rough, aluminium film):")
print("  shear modulus: %.0f GPa" % (mu / 1e9))
print("  density: %.0f kg/m3" % rho)
print("  Burgers vector = inner radius: %.3f nm" % (b * 1e9))
print("  film thickness = outer radius: %.0f nm" % (R * 1e9))
print("  resolved shear stress: %.0f MPa" % (stress / 1e6))
print("  drag coefficient: %.1e Pa s" % drag)
print("  Poisson ratio: %.2f" % poisson)
print("Results:")
print("  shear-wave speed: %.0f m/s" % c_shear)
print("  dislocation speed: %.0f m/s" % v)
print("  v/c: %.4f" % beta)
print("  gamma: %.4f" % G)
print("  ln(R/r0): %.3f" % log_ratio)
print("  mu b^2/(4 pi): %.3f eV/nm" % (prefactor * to_eV_nm))
print("  rest energy: %.3f eV/nm" % (E0 * to_eV_nm))
print("  moving energy: %.3f eV/nm" % ((V + T) * to_eV_nm))
print("  moving energy: %.3e J/m" % (V + T))
print("  elastic part: %.3f eV/nm" % (V * to_eV_nm))
print("  kinetic part: %.3f eV/nm" % (T * to_eV_nm))
print("  excess over rest: %.3f eV/nm" % ((V + T - E0) * to_eV_nm))
print("  rest mass per length: %.3e kg/m" % mass)
print("  strain width 10 nm above, at rest: %.2f nm" % width_rest)
print("  strain width 10 nm above, moving: %.2f nm" % width_move)
print("Neglected effects:")
print("  cutoff ratio off by 2: %.1f %% of E0"
      % (100 * np.log(2) / log_ratio))
print("  contracted core in circular outer cutoff: %.3f %% of E"
      % (100 * shape_term(beta) / (G * log_ratio)))
print("  radius where strain is %.0f %%: %.2f nm"
      % (100 * large_strain, r_nonlinear * 1e9))
print("  energy inside that radius: %.1f %% of E0" % (100 * frac_nonlinear))
print("  cubic C11, C12, C44: %.0f, %.0f, %.0f GPa"
      % (C11 / 1e9, C12 / 1e9, C44 / 1e9))
print("  cubic limiting speed: %.0f m/s" % c_cubic)
print("  cubic rest energy: %.3f eV/nm" % (rest_cubic * to_eV_nm))
print("  cubic E/E0: %.4f" % growth_cubic)
print("  gamma at %.0f K (drag ~ T): %.4f" % (T_hot, gamma_hot))
print("  stress to lay down bottom line, if edge: %.1f MPa" % (stress_line / 1e6))
print("  gamma with that stress deducted: %.4f" % gamma_line)
print("  first signal arrives R ahead of line, R/(c-v): %.0f ps" % (settle * 1e12))
print("  glide distance in that time: %.0f nm" % (v * settle * 1e9))
print("  drag relaxation time m0/B: %.2f ps" % (mass / drag * 1e12))
print("OK")
```

Running it gives:

```
Field energy over rest energy, by quadrature:
  v/c=0.10 total=1.0050 elastic=1.0000 kinetic=0.0050
  v/c=0.50 total=1.1547 elastic=1.0104 kinetic=0.1443
  v/c=0.80 total=1.6667 elastic=1.1333 kinetic=0.5333
  v/c=0.95 total=3.2026 elastic=1.7574 kinetic=1.4452
Retarded-wave check, worst rel. error: 6.5e-07
Inputs (rough, aluminium film):
  shear modulus: 26 GPa
  density: 2700 kg/m3
  Burgers vector = inner radius: 0.286 nm
  film thickness = outer radius: 500 nm
  resolved shear stress: 100 MPa
  drag coefficient: 2.0e-05 Pa s
  Poisson ratio: 0.35
Results:
  shear-wave speed: 3103 m/s
  dislocation speed: 1430 m/s
  v/c: 0.4608
  gamma: 1.1268
  ln(R/r0): 7.466
  mu b^2/(4 pi): 1.056 eV/nm
  rest energy: 7.887 eV/nm
  moving energy: 8.886 eV/nm
  moving energy: 1.424e-09 J/m
  elastic part: 7.943 eV/nm
  kinetic part: 0.944 eV/nm
  excess over rest: 1.000 eV/nm
  rest mass per length: 1.312e-16 kg/m
  strain width 10 nm above, at rest: 20.00 nm
  strain width 10 nm above, moving: 17.75 nm
Neglected effects:
  cutoff ratio off by 2: 9.3 % of E0
  contracted core in circular outer cutoff: 0.691 % of E
  radius where strain is 5 %: 0.91 nm
  energy inside that radius: 15.5 % of E0
  cubic C11, C12, C44: 107, 61, 28 GPa
  cubic limiting speed: 3110 m/s
  cubic rest energy: 7.698 eV/nm
  cubic E/E0: 1.1261
  gamma at 373 K (drag ~ T): 1.0767
  stress to lay down bottom line, if edge: 13.6 MPa
  gamma with that stress deducted: 1.0901
  first signal arrives R ahead of line, R/(c-v): 299 ps
  glide distance in that time: 427 nm
  drag relaxation time m0/B: 6.56 ps
OK
```
